# How the diffracted signal of a 20 nm barrier responds to thickness, absorption and angle

## The question

A polycrystalline barrier film of thickness $t$ = 20 nm is measured at an incidence angle $a$ = 1°. I change one thing at a time and follow two quantities: the diffracted power $P$, and the ratio $G$ of this power to that of an infinitely thick sample in the same geometry. In which direction does each move, and by how much? For each change I reason first and calculate afterwards.

The film is a model of a TiN barrier, with an assumed linear attenuation coefficient for intensity $\mu$ = 1000 cm⁻¹ and an assumed scattering angle $2\theta$ = 40°. All numbers below belong to this model, not to TiN itself.

## Premises

- The film is flat and homogeneous, and the substrate adds nothing to the diffraction line.
- Scattering is kinematic: each detected photon is diffracted once, and the powers from different grains add.
- The incidence angle $a$ and the exit angle $b$ are measured from the surface, in a plane that contains the surface normal. Both lie between 0 and $\pi/2$, and $a+b=2\theta$. Angles in derivatives are in radians.
- Rays cross the surface without refraction or reflection.
- The whole beam, of power $P_0$, falls on the sample. The detector collects the full width of the diffracted beam over a fixed short arc of the diffraction cone around that plane.
- The grains are small, numerous and randomly oriented. A volume $dV$ under intensity $I$ sends the power $QI\,dV$ toward the detector, integrated over the line profile. The coefficient $Q$, an inverse length, depends on the reflection but not on $a$.

Change 7 lifts the premise of the whole beam, and change 8 that of straight rays.

## Thickness factor and absorption factor

A beam of cross-section $S$ has intensity $P_0/S$ and covers the area $S/\sin a$ on the film. The layer between depths $z$ and $z+dz$ therefore offers the volume $S\,dz/\sin a$. Radiation travels $z/\sin a$ to reach this layer and $z/\sin b$ to leave the film, so the Beer–Lambert law gives

$$dP=\frac{P_0Q}{\sin a}\exp\left[-\mu z\left(\frac1{\sin a}+\frac1{\sin b}\right)\right]dz .$$

Integrating from 0 to $t$, I obtain

$$P=\frac{P_0Q}{\mu}\,w\,G,\qquad w=\frac{\sin b}{\sin a+\sin b}, \tag{1}$$

$$G=1-e^{-x},\qquad x=\mu t\left(\frac1{\sin a}+\frac1{\sin b}\right). \tag{2}$$

As $t\to\infty$, $G\to1$ and $P\to P_\infty=P_0Qw/\mu$. Thus $G$ is the fraction $P/P_\infty$, which I call the thickness factor. The number $x$ is the attenuation exponent for the trip to the bottom of the film and back, and $w$ is the share of that trip spent on the way in.

In the symmetric case, $a=b=\theta$, I have $w=1/2$ and

$$G=1-\exp\left(-\frac{2\mu t}{\sin\theta}\right).$$

I define the absorption factor $A$ as the power relative to that of a thick sample in symmetric reflection, $P_0Q/2\mu$. Then $A=2wG$.

In the reference state the exit angle is $b$ = 39°, and I find $x$ = 0.118, $w$ = 0.973, $G$ = 0.111 and $A$ = 0.216. The contribution of a layer falls by a factor $e$ over the depth $t/x$ = 170 nm, several times the film thickness.

## Two tools for predicting

**Signs.** The logarithmic slope of the thickness factor is

$$s=\frac{d\ln G}{d\ln x}=\frac{x}{e^x-1}.$$

Since $e^x-1>x$ for $x>0$, it lies between 0 and 1. It tends to 1 for a thin film and to 0 for a thick one, and in the reference state $s$ = 0.942. Differentiating (1) and (2) at fixed $P_0$ gives

$$d\ln G=s\,\bigl[d\ln t+d\ln\mu-w\cot a\,da-(1-w)\cot b\,db\bigr], \tag{3}$$

$$\begin{aligned}d\ln P={}&d\ln Q+s\,d\ln t-(1-s)\,d\ln\mu\\&-\bigl[1-(1-s)w\bigr]\cot a\,da+(1-s)(1-w)\cot b\,db .\end{aligned} \tag{4}$$

Because $s$ and $w$ both lie between 0 and 1, each coefficient keeps its sign over the whole range of the premises.

**Sizes.** I rewrite (1) as

$$P=P_0Q\,\ell\,f(x),\qquad \ell=\frac{t}{\sin a},\qquad f(x)=\frac{1-e^{-x}}{x}. \tag{5}$$

Here $\ell$ is the path of the incident beam through the film. The function $f$ is the transmission averaged over depth, and it decreases with $x$. It can be written $f=e^{-x/2}\sinh(x/2)/(x/2)$. A term-by-term comparison of the power series shows that $1\le\sinh y/y\le e^{y^2/6}$, hence

$$0\le\ln f+\frac x2\le\frac{x^2}{24}.$$

Replacing $f$ by $e^{-x/2}$ amounts to placing all grains at mid-depth. In the reference state the resulting error in $\ln f$ is at most 5.8 × 10⁻⁴. With primes marking changed values, my rule for estimates at fixed $Q$ is

$$\frac{P'}{P}\approx\frac{\ell'}{\ell}\,e^{-(x'-x)/2}. \tag{6}$$

## Change 1: I double the thickness

*Reasoning.* The thick reference sample is unaffected, so $P$ and $G$ rise by the same factor. The added half lies beneath the original half and is attenuated by it, so this factor is below 2. Both $\ell$ and $x$ double, and (6) predicts $2e^{-x/2}$ = 1.886.

*Calculation.* From (2),

$$\frac{P'}{P}=\frac{G'}{G}=\frac{1-e^{-2x}}{1-e^{-x}}=1+e^{-x},$$

which is 1.889. Read backwards, (4) says that if I infer thickness from power with everything else known, an error of 1% in $P$ becomes an error of 1.06% in $t$.

## Change 2: I double the attenuation coefficient

*Reasoning.* I hold $Q$ fixed. The thickness factor depends on the product $\mu t$, so it rises as in change 1. The power must fall, because the same grains now lie behind stronger absorption. The two statements agree because $P_\infty$ is halved. With $\ell$ unchanged, (6) predicts a power ratio $e^{-x/2}$ = 0.943.

*Calculation.* I find $G'/G$ = 1.889 and $P'/P=(1+e^{-x})/2$ = 0.944. The thickness factor nearly doubles while the signal drops by 5.6%.

A change of density $\rho$ at fixed composition acts differently, since I then take both $Q$ and $\mu$ proportional to $\rho$. In (4) their terms combine to $s\,d\ln\rho$, and in (1) density and thickness enter through the product $\rho t$. For a film 10% less dense, the slope predicts a loss of 9.42%, and (1) gives 9.48%. The power in one line cannot distinguish this film from one that is thinner by the same fraction.

## Change 3: I halve or double the incidence angle

*Reasoning.* I stay on the same reflection, so $db=-da$. Both angular terms in (4) are then negative for positive $da$, and the power rises when I lower $a$. For $a<b$ I have $w>1/2$ and $\cot a>\cot b$, so by (3) the thickness factor rises too.

Since $a$ is small and $w$ is close to 1, halving $a$ nearly doubles both $\ell$ and $x$. It should act like doubling the thickness, with a power ratio of about $2e^{-x/2}$ = 1.89. Doubling $a$ should give about $\tfrac12e^{x/4}$ = 0.515.

*Calculation.* At 0.5° I find $P'/P$ = 1.89 and $G'/G$ = 1.87. At 2° the ratios are 0.514 and 0.529.

The gain from lowering $a$ is bounded. Because $wG<1$, equation (1) keeps the power below $P_0Q/\mu$, which is 9.25 times its reference value.

## Change 4: I move to a reflection at a higher angle

*Reasoning.* I keep $a$ and take a second reflection at an assumed $2\theta$ = 80°. To isolate the geometry I give it the same $Q$. The exit path becomes shorter, so $x$ falls, $G$ falls and $P$ rises. Both effects should be small, because the exit path carries the share $1-w$ = 2.7% of $x$.

The exponent drops by $\mu t\,(1/\sin b-1/\sin b')$ = 0.00114. I predict a relative loss in $G$ of $s(x-x')/x$ = 0.91% and a relative gain in $P$ of $(x-x')/2$ = 0.057%.

*Calculation.* Equations (1) and (2) give a loss of 0.91% in $G$ and a gain of 0.056% in $P$. For two lines of this film at these angles, the ratio of the powers therefore equals the ratio of their coefficients $Q$ to within that last percentage.

## Change 5: I go to symmetric reflection

*Reasoning.* Setting $a'=b'=\theta$ shortens $\ell$ by the factor $\sin a/\sin\theta$ = 0.0510. The exponent shrinks to about a tenth of its reference value, so most of the attenuation disappears and I recover a factor of about $e^{x/2}$. The shorter path dominates, and I predict a power ratio of 0.0541.

*Calculation.* The symmetric formula gives $G'$ = 0.0116, and (1) gives $P'/P$ = 0.0538. Grazing incidence thus yields 18.6 times the symmetric signal. This gain is the product of a factor 9.56 from $G$ and a factor $2w$ = 1.95 from the thick-sample power.

## Change 6: I exchange incidence and exit angles

*Reasoning.* The beam now enters at 39° and leaves at 1°. Equation (2) is symmetric in the two angles, so $x$, $f$ and $G$ stay the same. The incident path $\ell$ contains the incidence angle and not the exit angle. The power must therefore fall by the factor $\sin a/\sin b$, written with the reference angles.

*Calculation.* The exchange turns $w$ into $1-w$, so (1) gives $P'/P=(1-w)/w=\sin a/\sin b$ = 0.0277. The two geometries weight the depths of the film identically, yet their signals differ by a factor of 36.1.

## Change 7: I shorten the sample until the beam overfills it

I assume a uniform beam of height $H$ = 0.1 mm in the scattering plane and a centred sample of assumed length $L$ = 5 mm. I ignore rays that cross the end faces of the film. At the reference angle the footprint $H/\sin a$ is 5.73 mm long, so the sample intercepts the fraction $L\sin a/H$ = 0.873 of the beam.

*Reasoning.* The whole film is already illuminated, so lowering $a$ brings no more grains into the beam, while it lengthens the absorbing path. The response of change 3 should reverse its sign. Halving $a$ on this sample should multiply the power by about $e^{-x/2}$ = 0.943.

*Calculation.* Replacing $P_0$ by $P_0L\sin a/H$ in (5) gives

$$P=P_0Q\,\frac{Lt}{H}\,f(x),\qquad L\sin a\le H .$$

Halving $a$ now gives $P'/P=f(x')/f(x)$ = 0.946, against 1.89 on the long sample. The thickness factor still follows (2) if the thick reference sample has the same length, because the intercepted fraction cancels.

For $a<\theta$, the power rises with $a$ while the sample is overfilled, and by change 3 it falls once the whole beam fits. Its maximum lies at $a=\arcsin(H/L)$ = 1.15°.

## Change 8: I let the incident beam refract

I return to the long sample and give the film a real refractive index $n=\cos a_c$, with an assumed critical angle $a_c$ = 0.3°, smaller than $a$. In this ray model, absorption acts along the refracted ray and $Q$ is unchanged. The substrate has the same index as the film, the outgoing beam is fully transmitted, and the polarisation is perpendicular to the scattering plane.

*Reasoning.* Since $n<1$, the ray bends toward the surface, and $P$ and $G$ should rise as they do for a lower incidence angle. For small angles Snell's law gives the internal angle $a_r\approx\sqrt{a^2-a_c^2}$. Both $\ell$ and $x$ grow by about $g=(1-a_c^2/a^2)^{-1/2}$, as for a thicker film. Leaving the reflection loss out of the estimate, I predict the ratio $g^s$ = 1.045.

*Calculation.* Snell's law, $\cos a=n\cos a_r$, and the Fresnel formula give

$$\sin a_r=\frac{\sqrt{\sin^2a-\sin^2a_c}}{n},\qquad R=\left(\frac{\sin a-n\sin a_r}{\sin a+n\sin a_r}\right)^2 .$$

I find $a_r$ = 0.954° and a reflectance $R$ = 0.056%. In (1) and (2) I use the internal angles $a_r$ and $2\theta-a_r$, and I replace $P_0$ by $(1-R)P_0$. The results are $P'/P$ = 1.045 and $G'/G$ = 1.044.

## The responses side by side

Each ratio is taken against the reference state, except in row 7, where both states are on the short sample.

| Change | $x'$ | $P'/P$ predicted | $P'/P$ calculated | $G'/G$ calculated |
|---|---|---|---|---|
| 1. $t$ doubled | 0.236 | 1.8856 | 1.8889 | 1.8889 |
| 2. $\mu$ doubled | 0.236 | 0.9428 | 0.9444 | 1.8889 |
| 3. $a$ halved | 0.232 | 1.8856 | 1.8917 | 1.8660 |
| 3. $a$ doubled | 0.0606 | 0.5149 | 0.5144 | 0.5289 |
| 4. Higher $2\theta$ | 0.117 | 1.0006 | 1.0006 | 0.9909 |
| 5. Symmetric | 0.0117 | 0.0541 | 0.0538 | 0.1047 |
| 6. Angles exchanged | 0.118 | 0.0277 | 0.0277 | 1 |
| 7. $a$ halved, short sample | 0.232 | 0.9428 | 0.9459 | 1.8660 |
| 8. Refraction | 0.123 | 1.0454 | 1.0449 | 1.0441 |

Every predicted power ratio lies within 1% of the calculated one. The thickness factor and the power move in opposite directions in changes 2, 4 and 7, and in change 6 the power moves while the thickness factor stays fixed. To compare the film with a thick sample in the same geometry, I therefore divide its power by $G$. To compare coefficients $Q$ between geometries under the original premises, I divide by the full absorption factor $A=2wG$.